# Titanium's oxide film can dissolve into the metal in hot vacuum

## Definitions and conventions

A flat titanium surface carries a uniform oxide film of thickness $L_0$. The film holds $N_0$ oxygen atoms per unit area. The metal fills $x>0$, where $x$ is the distance from the original metal–oxide interface, and $c(x,t)$ is the number density of oxygen dissolved in it. The temperature $T$ is constant, the metal is in its alpha phase, and initially $c=0$.

Oxygen in alpha titanium occupies interstitial sites, counted here as one per titanium atom. The occupancy $\theta$ is then the ratio O/Ti in the metal. Metal in equilibrium with the oxide has occupancy $\theta_s$ and oxygen density $C_s=\theta_s n_m$, where $n_m$ is the density of titanium atoms in the metal. The diffusivity of dissolved oxygen is $D$. The gas delivers $F$ oxygen atoms per unit area and time.

A surface is called oxide-free when the film has gone. It may still contain dissolved oxygen, so "clean" in this sense does not mean free of oxygen. Lengths are in nm, times in s, energies in eV and pressures in Torr.

The claim to be refuted is this: *in vacuum a titanium oxide film protects the metal permanently, unless the oxide itself evaporates.*

## The counter-example

Take a 1 mm titanium sheet with a 5 nm film on each face, held at 750 K, at first with no gas. The material parameters are rough typical values for titanium: 57 Ti atoms per nm³ in the metal and 32 in the oxide, O/Ti ratio $r=2$ in the oxide, $\theta_s=0.5$, and $D=D_0e^{-Q/kT}$ with $D_0=5\times10^{13}$ nm²/s and $Q=2.1$ eV. With $kT=0.0646$ eV,

$$N_0=5\times32\times2=320\ \text{nm}^{-2},\qquad C_s=0.5\times57=28.5\ \text{nm}^{-3},\qquad D=0.387\ \text{nm}^2/\text{s}.$$

**Why oxygen leaves the oxide.** Let $n$ oxygen atoms, each with site energy $\varepsilon$, occupy $M$ sites without further interaction. The number of arrangements is $W=M!/[n!(M-n)!]$. Stirling's formula gives $d\ln W/dn=\ln[(M-n)/n]$, so the free energy $n\varepsilon-kT\ln W$ has the derivative

$$\mu(\theta)=\varepsilon+kT\ln\frac{\theta}{1-\theta}.$$

At $\theta_s$ this equals the chemical potential of oxygen in the oxide that coexists with the metal, by the definition of saturation. For real titanium that is a lower oxide, since TiO₂ reacts with the metal; oxygen in a film with $r=2$ has a higher chemical potential, so its drive into the metal is larger than computed here. Moving an atom from the oxide into metal of occupancy $\theta$ therefore changes the free energy by

$$\mu(\theta)-\mu(\theta_s)=kT\ln\frac{\theta(1-\theta_s)}{\theta_s(1-\theta)},$$

which is negative for $\theta<\theta_s$. At $\theta=0.005$ it is $-0.34$ eV. The size belongs to this ideal model. The sign needs less: in a stable solution $\mu$ rises with $\theta$, so metal below saturation draws oxygen from the oxide. A stable oxide can thus be unstable in contact with its own oxygen-poor metal.

**How fast it leaves.** Assume that the metal touching the oxide is saturated, and neglect for now the motion of the interface. Then $\partial_tc=D\,\partial_x^2c$ with $c(0,t)=C_s$. The solution is

$$c=C_s\,\text{erfc}(\eta),\qquad \eta=\frac{x}{2\sqrt{Dt}}.$$

To verify it, use $d\,\text{erfc}(\eta)/d\eta=-2e^{-\eta^2}/\sqrt\pi$ and $\partial_t\eta=-\eta/(2t)$:

$$\partial_tc=\frac{C_s\,\eta\,e^{-\eta^2}}{\sqrt\pi\,t},\qquad
\partial_xc=-\frac{C_s\,e^{-\eta^2}}{\sqrt{\pi Dt}},\qquad
\partial_x^2c=\frac{C_s\,\eta\,e^{-\eta^2}}{\sqrt\pi\,Dt}.$$

The first expression is $D$ times the third, as required. The flux into the metal is $-D\,\partial_xc$ at $x=0$, and its time integral is the uptake $U$:

$$J(t)=C_s\sqrt{\frac{D}{\pi t}},\qquad U(t)=\int_0^tJ\,dt'=2C_s\sqrt{\frac{Dt}{\pi}}. \tag{1}$$

The film is exhausted when $U(t^*)=N_0$. Squaring gives $4C_s^2Dt^*/\pi=N_0^2$, hence

$$t^*=\frac{\pi N_0^2}{4DC_s^2}=\frac{\pi\times320^2}{4\times0.3869\times28.5^2}\ \text{s}=256\ \text{s}. \tag{2}$$

In about four minutes the film has gone. Its oxygen lies within a depth of order $\sqrt{Dt^*}=10$ nm, and its titanium has stayed behind as metal. The oxide is consumed from its inner side, so oxygen from the outer part need not cross the film: the interface comes to it.

**What evaporation does meanwhile.** Estimate the loss of oxide units as $\nu n_a e^{-E/kT}$ per area and time, with attempt rate $\nu=10^{13}$ s⁻¹, $n_a=10$ surface units per nm² and a rough binding energy $E=5$ eV. The film contains $5\times32=160$ units per nm², so evaporation would need

$$\frac{160}{10^{14}\,e^{-5/0.06463}}\ \text{s}\approx6\times10^{21}\ \text{s}.$$

The energy and prefactor are uncertain, but the conclusion is not sensitive to them. With 1 eV weaker binding and a prefactor a million times larger, less than $10^{-5}$ of the film evaporates during $t^*$. To compete, evaporation would need a binding energy of only

$$E_c=kT\ln\frac{\nu n_a t^*}{160\ \text{nm}^{-2}}=2.11\ \text{eV}.$$

That this lies close to $Q$ depends on the chosen values. Since $t^*\propto e^{Q/kT}$, one has $E_c=Q+kT\ln A$, where $A$ collects the prefactors and is proportional to $L_0$. Here $A$ happens to be near one.

Release of O₂ is no alternative. With a rough binding free energy of 8 eV per O₂ molecule, the equilibrium pressure is $1\ \text{bar}\times e^{-8/kT}$, about $10^{-51}$ Torr. That energy refers to reduction all the way to metal. The first step, to a slightly lower oxide, costs roughly 6.2 eV, which gives about $10^{-39}$ Torr and is still negligible. The vacuum does not pull the oxygen out. Its part is to keep new oxygen away.

The film has disappeared with neither evaporation nor decomposition into gas, so the claim is false.

## The correct general statement

Within the model of a saturated interface, fixed boundary, constant $D$, thick metal and constant supply $F$, define

$$F_c=\frac{DC_s^2}{\pi N_0}. \tag{3}$$

1. For $F<F_c$ the film vanishes at a time $t_1$ between $t^*$ and $4t^*$.
2. For $F=F_c$ it just reaches zero, at $4t^*$. For $F>F_c$ it thins to the fraction $1-F_c/F$ of its initial oxygen content and then regrows.
3. After the film vanishes, the surface oxygen density falls. If $F=0$, it falls towards zero. If $0<F<F_c$, it passes through one minimum and later returns to $C_s$, where oxide can form again.

In this model hot vacuum therefore removes the film when $F<F_c$, and with a steady leak below this limit the oxide-free state is a window in time.

## Proof

**Film with gas supply.** All arriving oxygen is counted as oxide until it dissolves. While the film exists, the interface stays at $C_s$ and the uptake (1) is unchanged. Oxygen conservation gives

$$N(t)=N_0+Ft-2C_s\sqrt{\frac{Dt}{\pi}}.$$

Put $s=\sqrt t$ and $b=C_s\sqrt{D/\pi}$, so that $F_c=b^2/N_0$. Then

$$N=Fs^2-2bs+N_0=F\left(s-\frac bF\right)^2+N_0-\frac{b^2}{F}. \tag{4}$$

The lowest value is $N_0-b^2/F=N_0(1-F_c/F)$, reached at $s=b/F$, that is at $t=DC_s^2/(\pi F^2)$. It is positive when $F>F_c$, which proves the second half of item 2.

For $F\le F_c$ the film vanishes at the smaller root of (4). Multiplying numerator and denominator by $b+\sqrt{b^2-FN_0}$ gives

$$\sqrt{t_1}=\frac{b-\sqrt{b^2-FN_0}}{F}=\frac{N_0}{b+\sqrt{b^2-FN_0}}
=\frac{2\sqrt{t^*}}{1+\sqrt{1-F/F_c}}, \tag{5}$$

where the last step uses $\sqrt{t^*}=N_0/(2b)$. The denominator falls from 2 at $F=0$ to 1 at $F=F_c$, so $t_1$ rises from $t^*$ to $4t^*$. This proves item 1 and the first half of item 2.

**Surface after the film has gone.** From $t_1$ on, the flux into the metal is $F$ instead of $J$. An instantaneous dose of one atom per area at a reflecting surface spreads as a half-Gaussian. Its surface density after a time $\tau$ is $2/\sqrt{4\pi D\tau}=1/\sqrt{\pi D\tau}$, the factor 2 arising because all the oxygen stays on one side. The diffusion equation is linear, so the doses add:

$$c(0,t)=\int_0^{t_1}\frac{C_s\sqrt{D/(\pi t')}}{\sqrt{\pi D(t-t')}}\,dt'+\int_{t_1}^{t}\frac{F\,dt'}{\sqrt{\pi D(t-t')}}.$$

In the first integral set $t'=t\sin^2\varphi$. Then $dt'=2t\sin\varphi\cos\varphi\,d\varphi$ and $\sqrt{t'(t-t')}=t\sin\varphi\cos\varphi$, so the integrand becomes the constant $2C_s/\pi$. The second integral is elementary. Together,

$$\frac{c(0,t)}{C_s}=\frac2\pi\arcsin\sqrt{\frac{t_1}{t}}+\frac{2F}{C_s}\sqrt{\frac{t-t_1}{\pi D}}. \tag{6}$$

At $t=t_1$ the right side is 1, as continuity demands. For $F=0$ and $t\gg t_1$, $\arcsin u\approx u$ gives $c(0,t)\approx(2C_s/\pi)\sqrt{t^*/t}$. By (2) this equals $N_0/\sqrt{\pi Dt}$, the result for a single dose $N_0$. The surface forgets how the oxygen was delivered.

For $F>0$ differentiate (6). The derivative of $\arcsin\sqrt{t_1/t}$ is $-\sqrt{t_1}/(2t\sqrt{t-t_1})$, so

$$\frac{1}{C_s}\frac{dc(0,t)}{dt}=\frac{1}{\sqrt{t-t_1}}\left[\frac{F}{C_s\sqrt{\pi D}}-\frac{\sqrt{t_1}}{\pi t}\right].$$

The bracket changes sign once, from negative to positive, at

$$t_{\text{low}}=\frac{C_s\sqrt{\pi D}\,\sqrt{t_1}}{\pi F}=\frac{b\sqrt{t_1}}{F}. \tag{7}$$

For $F<F_c$, (5) gives $\sqrt{t_1}<b/F$, and hence $t_{\text{low}}>t_1$. The surface density first falls and then rises. The last term of (6) grows without limit, so $c(0,t)$ must return to $C_s$. This completes item 3.

**Numerical test.** A finite-volume integration of the diffusion equation, coupled to an oxygen reservoir, was compared with these formulas in units where $D=C_s=N_0=1$ and $F_c=1/\pi=0.318$. For $F=0$, 0.10 and 0.30 it gave lifetimes of 0.7856, 0.9402 and 2.0454; formula (5) gives 0.7854, 0.9400 and 2.0437. At $F=0.34$ the film survived. For $F=0.10$ the surface returned to saturation at 68.13, against 68.15 from (6).

## The example with a real leak

For a gas of molecular mass $m$, pressure $p$ and temperature $T_g$, the number density is $p/kT_g$ and the mean one-way flux is that density times $\sqrt{kT_g/(2\pi m)}$. Two atoms per O₂ molecule and a sticking probability of one give

$$F=\frac{2p}{\sqrt{2\pi mkT_g}}.$$

With gas at 300 K and $10^{-9}$ Torr of O₂, $F=0.00717$ nm⁻² s⁻¹. The limit (3) is $F_c=0.313$ nm⁻² s⁻¹, which corresponds to $4.4\times10^{-8}$ Torr. The leak is far below it, and (5) gives $t_1=259$ s, hardly more than $t^*$.

The surface is then oxide-free but rich in oxygen. Its lowest O/Ti ratio is 0.068, reached according to (7) after $2.2\times10^4$ s, about six hours. Without gas the ratio would be 0.10 after $10t^*$ and 0.032 after $100t^*$. Saturation returns after $4.8\times10^6$ s, or 55 days. By then $\sqrt{Dt}$ is 1.4 µm, far less than half the sheet thickness, so treating the metal as thick is consistent.

At $10^{-7}$ Torr, with everything else fixed, $F=0.717$ nm⁻² s⁻¹ exceeds $F_c$. The film thins to $5\,(1-0.3126/0.7170)=2.8$ nm after 195 s and then regrows. With this value of $D$, the same metal at the same temperature thus loses its film in one vacuum and keeps it in another. The margin at $10^{-7}$ Torr is small: an activation energy 0.06 eV lower raises the limit to $1.1\times10^{-7}$ Torr, and the film would then vanish there too.

Temperature acts through $D$. With $C_s$ held fixed, the model gives:

| $T$ (K) | $t^*$ (s) | limiting O₂ pressure (Torr) |
|---|---|---|
| 300 | $4\times10^{23}$ | $3\times10^{-29}$ |
| 600 | $9\times10^{5}$ | $1.3\times10^{-11}$ |
| 700 | $2.6\times10^{3}$ | $4.3\times10^{-9}$ |
| 800 | 34 | $3.3\times10^{-7}$ |

The 300 K entry extrapolates the diffusion law far beyond the hot regime, and only its enormous size matters. At room temperature the film persists because oxygen hardly moves, although dissolution is still downhill in free energy. Protection there is kinetic. Thickness matters too: $t^*\propto L_0^2$, while the limiting pressure varies as $1/L_0$.

## The moving boundary and thin metal

The titanium of the film becomes a metal layer of thickness $h=5\times32/57=2.81$ nm. This is not small compared with the 10 nm diffusion depth, so the fixed boundary needs correction. Neglect the swelling of the metal by oxygen, set $F=0$, and let the front lie at $x=-2\lambda\sqrt{Dt}$. The profile that equals $C_s$ there is $c=C_s\,\text{erfc}(\eta)/\text{erfc}(-\lambda)$.

When the front advances by $d\ell$, the oxide converted releases $rn_m\,d\ell$ oxygen atoms per area. Of these, $\theta_sn_m\,d\ell$ saturate the new metal and the rest diffuse inward. With $d\ell/dt=\lambda\sqrt{D/t}$,

$$(r-\theta_s)\,n_m\lambda\sqrt{\frac Dt}=\frac{\theta_sn_m}{\text{erfc}(-\lambda)}\sqrt{\frac{D}{\pi t}}\;e^{-\lambda^2}.$$

Cancel $n_m\sqrt{D/t}$ and use $\text{erfc}(-\lambda)=1+\text{erf}\,\lambda$:

$$\sqrt\pi\,\lambda\,e^{\lambda^2}(1+\text{erf}\,\lambda)=\frac{\theta_s}{r-\theta_s},\qquad t_{\text{moving}}=\frac{h^2}{4\lambda^2D}. \tag{8}$$

The second relation states that the front has covered $h$. For $\theta_s\ll r$, (8) gives $\lambda\approx\theta_s/(\sqrt\pi\,r)$. Since $N_0=rn_mh$ and $C_s=\theta_sn_m$, the lifetime then reduces to (2). In the example $\lambda=0.156$ and the lifetime is 209 s, which is 0.815 of the fixed-boundary value. The correction shortens the film's life and leaves the conclusion intact. The results with gas, (3) to (7), keep the fixed boundary and are approximate for the same reason, most of all near $F_c$. In the example, with the front moving and titanium conserved, the limiting supply is about 6% higher than (3), and at $F=0.9F_c$ the lifetime is about 0.73 of (5).

The metal must also have room for the oxygen. If the original metal available to one face has thickness $w$, its capacity after conversion is $\theta_sn_m(w+h)$. Without gas, complete dissolution requires this to exceed $rn_mh$:

$$w>h\left(\frac r{\theta_s}-1\right)=8.4\ \text{nm}.$$

A titanium coating thinner than this cannot absorb the whole film. The 1 mm sheet easily can: the oxygen from both faces raises its mean O/Ti ratio by only 11 parts per million.

## Beside real titanium

Native films on titanium are typically a few nanometres thick, so 5 nm is on the thick side. Dissolution of surface oxide into the metal on heating is also how non-evaporable getters, which contain titanium or related metals, are activated. The lifetime is sensitive to the activation energy: with $D_0$ fixed, 0.1 eV more lengthens it 4.7 times and 0.1 eV less shortens it by the same factor, so "four minutes" means about one minute to about twenty from this margin alone. The lifetime also varies as $1/D_0$, and $D_0$ is rough too, so the true range can be wider. Heating from 300 K at 1 K/s adds the equivalent of 22 s at 750 K. Real films pass through lower oxides, regrowth needs transport of oxygen or titanium through the film, a slow interface reaction would delay dissolution, and grain boundaries offer faster paths; these effects are not sized here. A sticking probability $S<1$ raises the limiting pressure by $1/S$, whereas water vapour and other oxygen-bearing gases add to the supply. Impurities such as sulfur or carbon may collect at the hot surface, so an oxide-free surface need not be bare titanium.

Cooling ends the cleaning. At $10^{-9}$ Torr, ten oxygen atoms per nm² arrive in about 1400 s if all stick, and on a cold surface they are no longer carried inward. As a design condition within this model, heating at constant temperature must satisfy $F<F_c$, last longer than $t_1$ and, with a leak, end before the surface returns to saturation, all with allowance for the uncertainty in $D$. After a ramp, take for $N_0$ the initial content plus the oxygen that arrived during heating, without subtracting what dissolved on the way up. The formulas assume oxygen-free metal, and metal already loaded takes up less afterwards. Without gas, the 22 s equivalent of a 1 K/s ramp dissolves about 93 of the 320 atoms per nm². The remaining 227 put into (2) would give 128 s, whereas $256-22=234$ s are still needed. A slow rise in gas enlarges $N_0$: at a supply of 0.313 nm⁻² s⁻¹, the 450 s of heating at 1 K/s would bring about 140 oxygen atoms per nm² if all stick. Solving (3) with $N_0=320+450F$ lowers the limit from 0.313 to 0.235 nm⁻² s⁻¹, slightly on the safe side. The surface must also be used before the gas covers it again. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
TESTS IN UNITS D = Cs = N0 = 1
F=0.00: lifetime simulated 0.7856, formula 0.7854
F=0.10: lifetime simulated 0.9402, formula 0.9400
F=0.30: lifetime simulated 2.0454, formula 2.0437
critical F: 0.3183
surface c/Cs at 4 t_star: simulated 0.3333, formula 0.3333
return time at F=0.10: simulated 68.13, formula 68.15
INPUTS (rough values for titanium)
temperature 750 K, gas temperature 300 K, kT 0.06463 eV
film 5.0 nm, sheet 1.0 mm
Ti density: metal 57, oxide 32 per nm3
O/Ti: oxide 2.0, saturated metal 0.50
D0 5.0e+13 nm2/s, activation energy 2.10 eV
DISSOLUTION
N0 320.0 per nm2, Cs 28.50 per nm3
D 0.3869 nm2/s = 3.869e-15 cm2/s
chemical potential drop at O/Ti 0.005: -0.342 eV
lifetime without gas: 255.9 s = 4.27 min
diffusion length sqrt(D t_star): 9.95 nm
surface O/Ti at 10 t_star, no gas: 0.1024
surface O/Ti at 100 t_star, no gas: 0.0319
GAS SUPPLY
critical supply: 0.3126 per nm2 s
critical O2 pressure: 4.36e-08 Torr
supply at 1e-09 Torr: 0.00717 per nm2 s
lifetime at 1e-09 Torr: 258.9 s
lowest surface O/Ti: 0.0682 at 2.244e+04 s
return to saturation: 4.756e+06 s = 55.0 days
diffusion length at return: 1356 nm
supply at 1e-07 Torr: 0.7170 per nm2 s
thinnest film at 1e-07 Torr: 2.82 nm at 194.6 s
TEMPERATURE TABLE: T (K), D (nm2/s), lifetime (s), critical p (Torr)
 300  2.633e-22  3.760e+23  2.97e-29
 600  1.147e-04  8.629e+05  1.29e-11
 700  3.799e-02  2.607e+03  4.28e-09
 750  3.869e-01  2.559e+02  4.36e-08
 800  2.948e+00  3.359e+01  3.32e-07
 900  8.699e+01  1.138e+00  9.80e-06
RIVAL ROUTES (rough energies)
evaporation: attempt rate 1e+13 1/s, 10 units per nm2, energy 5.0 eV
evaporation lifetime: 6.3e+21 s
energy at which evaporation would compete: 2.11 eV
O2 binding free energy 8.0 eV: log10(pressure/Torr) = -50.9
NEGLECTED EFFECTS
metal regained 2.81 nm, front parameter 0.1562
moving-boundary lifetime: 208.6 s, ratio to fixed 0.815
least original metal thickness per face: 8.42 nm
mean O/Ti added to sheet: 11.2 ppm
activation energy +0.1 eV: lifetime times 4.70
heating at 1 K/s equals 21.8 s at 750 K
cold surface: 10 O per nm2 arrive in 1395 s at 1e-09 Torr
```
